**Poole-Frenkel emission: one-dimensional model and Hartke's angular average**

With $\gamma=B\sqrt F/kT$ and $B=\sqrt{e^3/(\pi\varepsilon_0\varepsilon_r)}$, the enhancements over the zero-field rate are $R_1=e^\gamma$ and $R_3=\tfrac12+[1+(\gamma-1)e^\gamma]/\gamma^2$. The program asserts that $R_3$ agrees with a solid-angle average over numerically maximised barriers, and that both enhancements equal 1 at zero field. It also asserts the slope ratio $S=d\ln R_3/d\gamma$, its limits and its variance law, and the activation energy, using symbolic limits, quadrature and finite differences. For permittivity 4 at 85 °C, the output shows a slope 15% to 10% below the one-dimensional value between 0.2 and 0.5 MV/cm. A straight-line fit over that window gives an apparent permittivity of 5.2 and an extrapolated zero-field rate of 0.29 times the true one. A WKB estimate of tunnelling, whose routines are checked against direct quadrature and the parabolic barrier, raises the fitted slope to 0.99 or 1.13 of the one-dimensional value for masses of 0.2 or 0.1 electron masses. Within this estimate the angular error is therefore nearly cancelled or reversed. The result depends on the WKB treatment: solving the wave equation along each ray, which this program doesn't do, gives about 0.88 to 0.93 for 0.2 electron masses, so more than half of the 12% deficit remains, and about 0.96 to 1.17 for 0.1, as the depth at which the well is cut off varies from 4 to 0.8 eV below the zero-field band edge. These ranges are not limits, since the cut-off depth is an arbitrary choice.

## Numerical check

```python
# Poole-Frenkel emission from a Coulomb trap: one-dimensional model versus
# Hartke's three-dimensional angular average.
# Result under test, with gamma = B*sqrt(F)/kT, B = sqrt(e^3/(pi eps0 eps_r)):
#   R1 = exp(gamma),  R3 = 1/2 + [1 + (gamma-1) exp(gamma)]/gamma^2,
# both 1 at zero field; S = d ln R3/d gamma rises from 1/3 to 1, so a
# one-dimensional reading of the slope gives permittivity eps_r/S^2.
# R = emission rate over its zero-field value, F = field, kT = thermal energy.
# Internal units: eV, nm, V/nm (1 MV/cm = 0.1 V/nm).
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import expit

# Example inputs: round values in the regime of hafnia memory capacitors
eps_r = 4.0              # optical relative permittivity
temperature = 358.15     # K
trap_depth = 0.8         # eV
attempt_rate = 1e13      # 1/s
thickness = 20.0         # nm
trap_density = 1e18      # 1/cm^3
breakdown_field = 4.0    # MV/cm, rough
phonon_energy = 0.05     # eV, rough
kT = const.k * temperature / const.e
coulomb = const.e / (4 * math.pi * const.epsilon_0 * eps_r) * 1e9  # eV nm
B = math.sqrt(const.e * 1e8 / (math.pi * const.epsilon_0 * eps_r))  # eV/(MV/cm)^0.5


def enhancement(g):
    return 0.5 + (1 + (g - 1) * np.exp(g)) / g**2


def slope_ratio(g):
    derivative = np.exp(g) / g - 2 * (1 + (g - 1) * np.exp(g)) / g**3
    return derivative / enhancement(g)


def numerical_lowering(field, cosine):
    """Barrier lowering (eV) found by maximising the radial potential."""
    pull = 0.1 * field * cosine
    best = minimize_scalar(
        lambda x: coulomb * math.exp(-x) + pull * math.exp(x),
        bounds=(-5, 15), method="bounded", options={"xatol": 1e-6})
    return best.fun


def angular_rate(field, thermal):
    """Solid-angle average using numerically maximised barriers."""
    forward = quad(lambda th: 0.5 * math.sin(th) * math.exp(
        numerical_lowering(field, math.cos(th)) / thermal),
        0, math.pi / 2, epsabs=0, epsrel=1e-7, limit=100)[0]
    backward = quad(lambda th: 0.5 * math.sin(th), math.pi / 2, math.pi)[0]
    return forward + backward


# Barrier lowering by direction
for cosine in (1.0, 0.6, 0.1):
    assert abs(numerical_lowering(0.3, cosine) - B * math.sqrt(0.3 * cosine)) < 1e-6

# Closed form against the angular average
for field in (0.01, 0.2, 0.5):
    g = B * math.sqrt(field) / kT
    assert abs(angular_rate(field, kT) / enhancement(g) - 1) < 1e-5

# Zero-field limit and series, symbolically
x = sp.symbols("x", positive=True)
forward_sym = (1 + (x - 1) * sp.exp(x)) / x**2
full_sym = forward_sym + sp.Rational(1, 2)
limit_3d = sp.limit(full_sym, x, 0)
limit_forward = sp.limit(forward_sym, x, 0)
assert limit_3d == sp.exp(x).subs(x, 0) == 1
assert limit_forward == sp.Rational(1, 2)
series = sp.series(full_sym, x, 0, 3).removeO()
assert sp.simplify(series - (1 + x / 3 + x**2 / 8)) == 0
slope_zero = sp.limit(sp.diff(full_sym, x) / full_sym, x, 0)
assert slope_zero == sp.Rational(1, 3)

# Slope and activation energy from finite differences of the angular average
mid_field = 0.3
g_mid = B * math.sqrt(mid_field) / kT
root = math.sqrt(mid_field)
step = 0.02 * root
measured_slope = (math.log(angular_rate((root + step)**2, kT))
                  - math.log(angular_rate((root - step)**2, kT))) / (2 * step)
assert abs(measured_slope * kT / B - slope_ratio(g_mid)) < 1e-3
inverse, dinv = 1 / kT, 0.01 / kT
log_up = math.log(angular_rate(mid_field, 1 / (inverse + dinv))) - trap_depth * (inverse + dinv)
log_down = math.log(angular_rate(mid_field, 1 / (inverse - dinv))) - trap_depth * (inverse - dinv)
activation = -(log_up - log_down) / (2 * dinv)
assert abs(activation - (trap_depth - slope_ratio(g_mid) * B * root)) < 1e-3


# Slope as weighted mean of X, its derivative as weighted variance
def moment(order, g):
    forward = quad(lambda s: s**(order + 1) * math.exp(g * s), 0, 1)[0]
    return forward + (0.5 if order == 0 else 0.0)


for g in (0.5, 2.0, 7.0):
    mean = moment(1, g) / moment(0, g)
    variance = moment(2, g) / moment(0, g) - mean**2
    difference = (slope_ratio(g + 1e-3) - slope_ratio(g - 1e-3)) / 2e-3
    assert abs(mean - slope_ratio(g)) < 1e-8
    assert variance > 0 and abs(variance - difference) < 1e-5
g_large = 200.0
assert abs(g_large**2 * (slope_ratio(g_large) - 1 + 1 / g_large) - 1) < 0.02

# Point where the slope equals half the one-dimensional value
g_half = brentq(lambda g: slope_ratio(g) - 0.5, 0.1, 5)
field_half = (g_half * kT / B)**2

# Straight-line fit over the field window
roots = np.linspace(math.sqrt(0.2), math.sqrt(0.5), 13)
log_rates = np.log(enhancement(B * roots / kT))
fit_slope, fit_intercept = np.polyfit(roots, log_rates, 1)
fit_ratio = fit_slope * kT / B
assert slope_ratio(B * roots[0] / kT) < fit_ratio < slope_ratio(B * roots[-1] / kT)
assert fit_intercept < 0
fit_eps = const.e * 1e8 / (math.pi * const.epsilon_0 * (fit_slope * kT)**2)
fit_residual = np.max(np.abs(log_rates - fit_slope * roots - fit_intercept))

# Tunnelling through the Coulomb barrier: WKB with thermal averaging
nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = (nodes + 1) / 2, weights / 2
dirs, dir_weights = np.polynomial.legendre.leggauss(30)
dirs, dir_weights = (dirs + 1) / 2, dir_weights / 2
cheb_angle = np.arange(1, 81) * math.pi / 81
cheb_t, cheb_w = np.cos(cheb_angle), math.pi / 81 * np.sin(cheb_angle)**2


def action(depth):
    """Integral of sqrt(depth - s - 1/s) between its turning points."""
    outer = (depth + np.sqrt(depth**2 - 4)) / 2
    inner = 1 / outer
    half = (outer - inner) / 2
    s = (outer + inner)[:, None] / 2 + half[:, None] * cheb_t
    return half**2 * np.sum(cheb_w / np.sqrt(s), axis=1)


def thermal_factor(exponent, quantum, thermal, deepest):
    """Thermal flux with tunnelling over classical flux; quantum = hbar*omega."""
    y = deepest * nodes**3
    wy = 3 * deepest * nodes**2 * weights
    below = np.sum(wy * expit(-exponent(y)) * np.exp(y / thermal)) / thermal
    top = 40 * thermal
    z = top * nodes**3
    wz = 3 * top * nodes**2 * weights
    lost = np.sum(wz * expit(-2 * math.pi * z / quantum) * np.exp(-z / thermal)) / thermal
    return below + 1 - lost


def barrier_scales(field, mass):
    force = 0.1 * field
    half_lowering = math.sqrt(coulomb * force)
    distance = math.sqrt(coulomb / force)
    wave = math.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
    strength = distance * wave * math.sqrt(half_lowering)
    quantum = 2 * half_lowering / strength
    return half_lowering, strength, quantum


def tunnel_factor(field, mass):
    half_lowering, strength, quantum = barrier_scales(field, mass)
    return thermal_factor(
        lambda y: 2 * strength * action(2 + y / half_lowering),
        quantum, kT, trap_depth - 2 * half_lowering)


def tunnel_enhancement(field, mass):
    g = B * math.sqrt(field) / kT
    factors = np.array([tunnel_factor(field * s * s, mass) for s in dirs])
    return 0.5 + np.sum(dir_weights * dirs * factors * np.exp(g * dirs))


edge = (3 - math.sqrt(5)) / 2
direct = quad(lambda s: math.sqrt(max(3 - s - 1 / s, 0)), edge, 1 / edge)[0]
assert abs(action(np.array([3.0]))[0] - direct) < 1e-6
# Barrier-top quantum from the numerically differentiated potential
top_r = math.sqrt(coulomb / 0.03)
h = 1e-3 * top_r


def potential(r):
    return -coulomb / r - 0.03 * r


curvature = -(potential(top_r + h) - 2 * potential(top_r) + potential(top_r - h)) / h**2
omega = math.sqrt(curvature * const.e * 1e18 / (0.2 * const.m_e))
quantum_check = const.hbar * omega / const.e
half_low, strength_mid, quantum_mid = barrier_scales(0.3, 0.2)
assert abs(quantum_mid / quantum_check - 1) < 1e-4
small = 1e-4
near_top = 2 * strength_mid * action(np.array([2 + small / half_low]))[0]
assert abs(near_top / (2 * math.pi * small / quantum_check) - 1) < 1e-2
ratio = 0.06 / (2 * kT)
parabola = thermal_factor(lambda y: 2 * math.pi * y / 0.06, 0.06, kT, 2.0)
assert abs(parabola - ratio / math.sin(ratio)) < 1e-5

tunnel_results = []
for mass in (0.1, 0.2):
    logs = np.log([tunnel_enhancement(r * r, mass) for r in roots])
    ratio_t = np.polyfit(roots, logs, 1)[0] * kT / B
    assert ratio_t > fit_ratio
    tunnel_results.append((mass, tunnel_factor(0.2, mass), tunnel_factor(0.5, mass), ratio_t))

# Output
zero_rate = attempt_rate * math.exp(-trap_depth / kT)
print(f"Temperature {temperature:.2f} K, kT = {kT:.5f} eV")
print(f"Permittivity {eps_r:.1f}, trap depth {trap_depth:.2f} eV, film {thickness:.0f} nm")
print(f"Attempt rate {attempt_rate:.1e} 1/s")
print(f"B = {B:.4f} eV/(MV/cm)^0.5, B/kT = {B/kT:.3f} (MV/cm)^-0.5")
print(f"Zero-field rate, 1D: {zero_rate:.2f} 1/s; 3D: {zero_rate*float(limit_3d):.2f} 1/s")
print(f"Zero-field R3 = {limit_3d}; forward half alone = {limit_forward}")
print(f"Zero-field slope ratio S = {slope_zero}")
print("Per field: F, lowering, gamma, R1, R3, R1/R3")
for field in (0.2, 0.3, 0.4, 0.5):
    g = B * math.sqrt(field) / kT
    r1, r3 = math.exp(g), enhancement(g)
    print(f"  {field:.1f} MV/cm, {g*kT:.4f} eV, {g:.3f}, {r1:.1f}, {r3:.2f}, {r1/r3:.2f}")
print("Per field: F, S, slope error, apparent permittivity, 1-1/gamma")
for field in (0.2, 0.3, 0.4, 0.5):
    g = B * math.sqrt(field) / kT
    s = slope_ratio(g)
    print(f"  {field:.1f} MV/cm, {s:.4f}, {100*(s-1):.1f} %, {eps_r/s**2:.2f}, {1-1/g:.4f}")
print(f"S = 1/2 at gamma = {g_half:.4f}, F = {field_half:.5f} MV/cm")
print(f"  barrier-top distance there: {math.sqrt(coulomb/(0.1*field_half)):.1f} nm")
print(f"Activation energy at 0.3 MV/cm: {activation:.4f} eV (3D, numerical)")
print(f"  1D value: {trap_depth-B*root:.4f} eV")
print(f"  trap depth overstated by {activation+B*root-trap_depth:.4f} eV")
print(f"Line fit 0.2-0.5 MV/cm: slope {fit_slope:.3f} (MV/cm)^-0.5")
print(f"  slope ratio {fit_ratio:.4f}, error {100*(fit_ratio-1):.1f} %")
print(f"  apparent permittivity {fit_eps:.2f}, largest residual in ln R {fit_residual:.4f}")
print(f"  intercept {fit_intercept:.3f}, extrapolated/true rate {math.exp(fit_intercept):.3f}")
print(f"  equivalent extra trap depth {-kT*fit_intercept:.4f} eV")
print("Tunnelling: mass/m_e, forward factor at 0.2 and 0.5 MV/cm, fit")
for mass, low, high, ratio_t in tunnel_results:
    print(f"  {mass:.1f}, {low:.2f}, {high:.2f}, slope ratio {ratio_t:.4f},"
          f" permittivity {eps_r/ratio_t**2:.2f}")
for field in (0.2, 0.5):
    distance = math.sqrt(coulomb / (0.1 * field))
    print(f"Barrier-top distance at {field:.1f} MV/cm: {distance:.2f} nm,"
          f" {100*distance/thickness:.0f} % of film")
print(f"Trap density {trap_density:.0e} 1/cm^3, cube root of volume per trap {trap_density**(-1/3)*1e7:.1f} nm")
speed = math.sqrt(kT * const.e / (0.2 * const.m_e))
transit = math.sqrt(coulomb / 0.03) * 1e-9 / speed * 1e15
period = const.h / (phonon_energy * const.e) * 1e15
print(f"Barrier-top distance / thermal speed at 0.3 MV/cm (mass 0.2): {transit:.0f} fs")
print(f"  phonon period for {phonon_energy:.2f} eV: {period:.0f} fs")
s_screened = slope_ratio(g_mid * math.sqrt(eps_r / 6.0))
print(f"S at 0.3 MV/cm if permittivity were 6: {s_screened:.4f}")
g_low = B * math.sqrt(0.2) / kT
s_forward = moment(1, g_low) / (moment(0, g_low) - 0.5)
print(f"Backward share at 0.2 MV/cm: {50/enhancement(g_low):.2f} %,"
      f" S without it {s_forward:.4f}")
print(f"Remaining forward barrier at 0.5 MV/cm: {trap_depth-B*math.sqrt(0.5):.3f} eV")
print(f"Rough breakdown field {breakdown_field:.0f} MV/cm,"
      f" {breakdown_field/0.5:.0f} times the top field")
print("PASS")
```

Printed output:

```
Temperature 358.15 K, kT = 0.03086 eV
Permittivity 4.0, trap depth 0.80 eV, film 20 nm
Attempt rate 1.0e+13 1/s
B = 0.3795 eV/(MV/cm)^0.5, B/kT = 12.295 (MV/cm)^-0.5
Zero-field rate, 1D: 55.29 1/s; 3D: 55.29 1/s
Zero-field R3 = 1; forward half alone = 1/2
Zero-field slope ratio S = 1/3
Per field: F, lowering, gamma, R1, R3, R1/R3
  0.2 MV/cm, 0.1697 eV, 5.499, 244.4, 36.89, 6.62
  0.3 MV/cm, 0.2078 eV, 6.734, 840.8, 106.84, 7.87
  0.4 MV/cm, 0.2400 eV, 7.776, 2383.2, 267.58, 8.91
  0.5 MV/cm, 0.2683 eV, 8.694, 5967.4, 607.94, 9.82
Per field: F, S, slope error, apparent permittivity, 1-1/gamma
  0.2 MV/cm, 0.8458, -15.4 %, 5.59, 0.8181
  0.3 MV/cm, 0.8731, -12.7 %, 5.25, 0.8515
  0.4 MV/cm, 0.8886, -11.1 %, 5.07, 0.8714
  0.5 MV/cm, 0.8992, -10.1 %, 4.95, 0.8850
S = 1/2 at gamma = 1.1454, F = 0.00868 MV/cm
  barrier-top distance there: 20.4 nm
Activation energy at 0.3 MV/cm: 0.6185 eV (3D, numerical)
  1D value: 0.5922 eV
  trap depth overstated by 0.0264 eV
Line fit 0.2-0.5 MV/cm: slope 10.790 (MV/cm)^-0.5
  slope ratio 0.8776, error -12.2 %
  apparent permittivity 5.19, largest residual in ln R 0.0137
  intercept -1.231, extrapolated/true rate 0.292
  equivalent extra trap depth 0.0380 eV
Tunnelling: mass/m_e, forward factor at 0.2 and 0.5 MV/cm, fit
  0.1, 1.35, 3.82, slope ratio 1.1273, permittivity 3.15
  0.2, 1.16, 1.88, slope ratio 0.9937, permittivity 4.05
Barrier-top distance at 0.2 MV/cm: 4.24 nm, 21 % of film
Barrier-top distance at 0.5 MV/cm: 2.68 nm, 13 % of film
Trap density 1e+18 1/cm^3, cube root of volume per trap 10.0 nm
Barrier-top distance / thermal speed at 0.3 MV/cm (mass 0.2): 21 fs
  phonon period for 0.05 eV: 83 fs
S at 0.3 MV/cm if permittivity were 6: 0.8458
Backward share at 0.2 MV/cm: 1.36 %, S without it 0.8575
Remaining forward barrier at 0.5 MV/cm: 0.532 eV
Rough breakdown field 4 MV/cm, 8 times the top field
PASS
```
